# Korhonen's Stress Equation for a Confined Interconnect Line: a program that tests the result

```python
"""Korhonen stress equation for a confined interconnect line.
Result under test:
 (1+eta) ds/dt = d/dx[ kappa (ds/dx + F/Omega) ],  kappa = D_a B Omega/(kT)
s: hydrostatic stress (tension > 0), x: along electron flow, F: wind force on
an atom, D_a: atomic diffusivity, Omega: atomic volume, B: confined modulus,
1/B = 1/K_line + 1/mu_matrix for a round line under hydrostatic stress in an
unbounded matrix, eta = (1-f)^2 B Omega X_v/(kT): vacancy storage,
X_v: vacancy fraction, f: inward relaxation of a vacancy in units of Omega.
Scaled variables: stress in kT/Omega, length in L, time in L^2/kappa.
"""
import numpy as np
from scipy.constants import k as kB, e as qe
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


def elastic_line(K, mu, K_m, mu_m, relax):
    """Minimize elastic energy for unit volume eigenstrain in a unit-radius
    line, axial strain zero. relax frees a volume-conserving eigenstrain q.
    Returns (-mean stress, axial minus radial stress) in the line."""
    r = np.concatenate([np.linspace(0, 1, 21), np.geomspace(1, 300, 401)[1:]])
    n = len(r)
    H, rhs = np.zeros((n + 1, n + 1)), np.zeros(n + 1)
    for i in range(n - 1):
        h, rm = r[i + 1] - r[i], 0.5 * (r[i + 1] + r[i])
        inside = rm < 1
        kk, mm = (K, mu) if inside else (K_m, mu_m)
        C = (kk - 2 * mm / 3) * np.ones((3, 3)) + 2 * mm * np.eye(3)
        S = np.array([[-1 / h, 1 / h, 0.5 * inside],
                      [0.5 / rm, 0.5 / rm, 0.5 * inside],
                      [0, 0, -1.0 * inside]])
        eig = np.ones(3) / 3 * inside
        idx = [i, i + 1, n]
        H[np.ix_(idx, idx)] += rm * h * S.T @ C @ S
        rhs[idx] += rm * h * S.T @ C @ eig
    free = np.arange(1, n + 1 if relax else n)
    z = np.zeros(n + 1)
    z[free] = np.linalg.solve(H[np.ix_(free, free)], rhs[free])
    a, q = z[10] / r[10], z[n]
    strain = np.array([a - 1/3 + q/2, a - 1/3 + q/2, -1/3 - q])
    stress = (K - 2 * mu / 3) * strain.sum() + 2 * mu * strain
    return -stress.mean(), stress[2] - stress[0]


def profile(x, t, ell=0.0):
    """Series for stress/(G L), blocked ends; ell: vacancy free path / L."""
    n = np.arange(1, 2001, 2)
    k2 = (n * np.pi) ** 2
    decay = np.exp(-k2 * t / (1 + k2 * ell ** 2))
    x = np.atleast_1d(x)
    return 0.5 - x - (4 / k2 * decay * np.cos(np.pi * np.outer(x, n))).sum(1)


def divergence(face_flux, h):
    return np.diff(np.concatenate([[0.0], face_flux, [0.0]])) / h


def korhonen(phi, p, eta, t_end, N, target=None):
    """Finite volumes; diffusivity varies as exp(p*s), phi = F L/(kT)."""
    h = 1 / N

    def rate(t, s):
        d = np.exp(p * s)
        flux = 0.5 * (d[1:] + d[:-1]) * (np.diff(s) / h + phi)
        return divergence(flux, h) / (1 + eta * d)

    events = None
    if target is not None:
        def events(t, s):
            return s[0] + phi * h / 2 - target
        events.terminal = True
    return solve_ivp(rate, (0, t_end), np.zeros(N), method="BDF",
                     rtol=1e-7, atol=1e-9, events=events)


# --- flux from discrete vacancy hopping, kT = 1, unit vacancy diffusivity ---
for f in (0.0, 0.3, 0.8):
    a, phi, x0 = 1e-3, 0.7, 0.4
    s1, s2 = 0.8 * np.sin(x0 - a / 2), 0.8 * np.sin(x0 + a / 2)
    c1, c2 = np.exp((1 - f) * s1), np.exp((1 - f) * s2)
    cost = f * (s2 - s1) + phi * a
    hop_flux = (c1 * np.exp(-cost / 2) - c2 * np.exp(cost / 2)) / a
    formula = -np.exp((1 - f) * 0.8 * np.sin(x0)) * (0.8 * np.cos(x0) + phi)
    assert abs(hop_flux / formula - 1) < 1e-5

# --- rough inputs: narrow aluminium line in silica, accelerated test ---
T, K, mu, mu_m, K_m = 500.0, 75e9, 25e9, 30e9, 37e9
omega, Z, rho, j = 0.0166e-27, 4.0, 5e-8, 1e10
D_a, L, f_relax, X_v = 1e-16, 30e-6, 0.3, 1e-6
d_alpha, cooling, threshold = 20e-6, 150.0, 400e6
source_path, radius = 1e-6, 0.4e-6
height, oxide, k_oxide, Q = 0.5e-6, 1e-6, 1.4, 0.6

# --- confined modulus against energy minimization ---
B = 1 / (1 / K + 1 / mu_m)
B_unrelaxed = K * (mu / 3 + mu_m) / (K + mu / 3 + mu_m)
for matrix_bulk in (K_m, 3 * K_m):
    B_num, deviator = elastic_line(K / 1e9, mu / 1e9, matrix_bulk / 1e9,
                                   mu_m / 1e9, True)
    assert abs(B_num * 1e9 / B - 1) < 2e-3
    assert abs(deviator) < 1e-6 * B_num
    B_num2, deviator2 = elastic_line(K / 1e9, mu / 1e9, matrix_bulk / 1e9,
                                     mu_m / 1e9, False)
    assert abs(B_num2 * 1e9 / B_unrelaxed - 1) < 2e-3
    assert abs(deviator2) > 0.1 * B_num2

# --- slow eigenvalue of the vacancy/site exchange model ---
def slow_rate(beta, xv, f, k2, ell2):
    Dv = 1 / (beta * xv)
    tau = ell2 / Dv
    c = np.array([1.0, 0.0])
    s = beta * xv * np.array([f, -1.0])
    g = -(c - (1 - f) * s) / tau
    M = np.array([-Dv * k2 * (c + f * s) + g, g])
    return -np.linalg.eigvals(M).real.max()


k2 = np.pi ** 2
for f in (0.0, 0.3):
    storage = (1 - f) ** 2 * 50 * 5e-3
    assert abs(slow_rate(50, 5e-3, f, k2, 1e-7) * (1 + storage) / k2 - 1) < 1e-4
    for ell2 in (0.01, 0.1):
        ratio = slow_rate(50, 1e-6, f, k2, ell2) * (1 + k2 * ell2) / k2
        assert abs(ratio - 1) < 1e-3

# --- nonlinear two-field model against the single stress equation ---
N, beta, xv, f, phi = 60, 50.0, 5e-3, 0.3, 1.4
h, Dv = 1 / N, 1 / (beta * xv)
tau = 1e-5 / Dv


def two_field(t, y):
    c, sites = y[:N], y[N:]
    s = -beta * xv * (sites - f * (c - 1))
    vac_flux = -Dv * (np.diff(c) / h
                      + 0.5 * (c[1:] + c[:-1]) * (f * np.diff(s) / h + phi))
    g = -(c - np.exp((1 - f) * s)) / tau
    return np.concatenate([-divergence(vac_flux, h) + g, g])


y = solve_ivp(two_field, (0, 0.1), np.concatenate([np.ones(N), np.zeros(N)]),
              method="BDF", rtol=1e-7, atol=1e-9).y[:, -1]
s_two = -beta * xv * (y[N:] - f * (y[:N] - 1))
eta_test = (1 - f) ** 2 * beta * xv
s_one = korhonen(phi, 1 - f, eta_test, 0.1, N).y[:, -1]
s_nostore = korhonen(phi, 1 - f, 0.0, 0.1, N).y[:, -1]
err_two = np.abs(s_two - s_one).max()
err_nostore = np.abs(s_two - s_nostore).max()
assert err_two < 2e-3
assert err_nostore > 4 * err_two

# --- series and final state against finite volumes, early law against series ---
centres = (np.arange(100) + 0.5) / 100
for t in (0.02, 0.1, 0.4):
    s_num = korhonen(1.0, 0.0, 0.0, t, 100).y[:, -1]
    assert np.abs(s_num - profile(centres, t)).max() < 5e-4
assert abs(profile(0, 0.01)[0] / (2 * np.sqrt(0.01 / np.pi)) - 1) < 1e-3
s_final = korhonen(1.4, 0.7, 0.0, 4.0, 100).y[:, -1]
assert np.abs(s_final - 1.4 * (0.5 - centres)).max() < 1e-3

# --- worked example ---
kT = kB * T
kappa = D_a * B * omega / kT
force = Z * qe * rho * j
G = force / omega
thermal = 3 * d_alpha * cooling * B
rise = threshold - thermal
assert 0 < rise < G * L / 2
t_scale = L ** 2 / kappa
target = rise / (G * L)
t_red = brentq(lambda t: profile(0, t)[0] - target, 1e-3, 3)
t_half = np.pi / 4 * target ** 2
phi = force * L / kT
s_target = rise * omega / kT
t_check = korhonen(phi, 0.0, 0.0, 2.0, 150, s_target).t_events[0][0]
assert abs(t_check / t_red - 1) < 2e-3
t_nonlin = korhonen(phi, 1 - f_relax, 0.0, 2.0, 150, s_target).t_events[0][0]
t_path = brentq(lambda t: profile(0, t, source_path / L)[0] - target, 1e-2, 3)
jL = 2 * omega * rise / (Z * qe * rho)
eta = (1 - f_relax) ** 2 * B * omega * X_v / kT
heating = j ** 2 * rho * height * oxide / k_oxide
D_gain = np.exp(Q * qe / kB * (1 / T - 1 / (T + heating))) - 1
kR = np.pi * radius / L
hour = 3600.0


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


print("Inputs (rough, aluminium line in silica)")
show("temperature", T, "K")
show("line bulk modulus K", K / 1e9, "GPa")
show("line shear modulus", mu / 1e9, "GPa")
show("matrix shear modulus", mu_m / 1e9, "GPa")
show("atomic volume", omega * 1e27, "nm^3")
show("effective charge magnitude Z", Z)
show("resistivity", rho * 1e8, "uOhm cm")
show("current density", j / 1e10, "MA/cm^2")
show("atomic diffusivity D_a", D_a * 1e4, "cm^2/s")
show("line length", L * 1e6, "um")
show("expansion mismatch", d_alpha * 1e6, "1e-6/K")
show("cooling from stress-free state", cooling, "K")
show("void threshold stress", threshold / 1e6, "MPa")
show("vacancy relaxation f", f_relax)
show("vacancy fraction", X_v)
show("vacancy free path to source", source_path * 1e6, "um")
show("line radius", radius * 1e6, "um")
show("line height for heating", height * 1e6, "um")
show("oxide thickness", oxide * 1e6, "um")
show("oxide thermal conductivity", k_oxide, "W/(m K)")
show("activation energy of D_a", Q, "eV")
print("Results")
show("confined modulus B", B / 1e9, "GPa")
show("B Omega/kT", B * omega / kT)
show("stress diffusivity kappa", kappa * 1e4, "cm^2/s")
show("wind force per atom", force / qe * 1e-2, "eV/cm")
show("blocked-end stress gradient G", G / 1e12, "MPa/um")
show("initial thermal stress", thermal / 1e6, "MPa")
show("needed stress rise", rise / 1e6, "MPa")
show("final stress rise G L/2", G * L / 2e6, "MPa")
show("final total cathode stress", (thermal + G * L / 2) / 1e6, "MPa")
show("anode stress at threshold time", (thermal - rise) / 1e6, "MPa")
show("site loss at cathode for the rise", 100 * rise / B, "%")
show("time scale L^2/kappa", t_scale / hour, "h")
show("time to threshold, series", t_red * t_scale / hour, "h")
show("time to threshold, early law", t_half * t_scale / hour, "h")
show("threshold product jL", jL / 100, "A/cm")
show("example product jL", j * L / 100, "A/cm")
print("Neglected effects and checks")
show("Omega*rise/kT", s_target)
show("time with stress-dependent D_a", t_nonlin * t_scale / hour, "h")
show("change of time from that", 100 * (t_nonlin / t_red - 1), "%")
show("vacancy storage eta", eta)
show("change of time, finite source path", 100 * (t_path / t_red - 1), "%")
show("Joule heating, no lateral spreading", heating, "K")
show("gain of D_a from heating", 100 * D_gain, "%")
show("B for isotropic site loss, no deviatoric relaxation", B_unrelaxed / 1e9, "GPa")
show("nonlocal elasticity, order of size", 100 * kR**2 * np.log(1/kR), "%")
show("two-field test, max scaled stress error", err_two)
show("same with vacancy storage dropped", err_nostore)
print("tests ok")
```

Printed output:

```
Inputs (rough, aluminium line in silica)
temperature: 500 K
line bulk modulus K: 75 GPa
line shear modulus: 25 GPa
matrix shear modulus: 30 GPa
atomic volume: 0.0166 nm^3
effective charge magnitude Z: 4
resistivity: 5 uOhm cm
current density: 1 MA/cm^2
atomic diffusivity D_a: 1e-12 cm^2/s
line length: 30 um
expansion mismatch: 20 1e-6/K
cooling from stress-free state: 150 K
void threshold stress: 400 MPa
vacancy relaxation f: 0.3
vacancy fraction: 1e-06
vacancy free path to source: 1 um
line radius: 0.4 um
line height for heating: 0.5 um
oxide thickness: 1 um
oxide thermal conductivity: 1.4 W/(m K)
activation energy of D_a: 0.6 eV
Results
confined modulus B: 21.43 GPa
B Omega/kT: 51.53
stress diffusivity kappa: 5.153e-11 cm^2/s
wind force per atom: 20 eV/cm
blocked-end stress gradient G: 19.3 MPa/um
initial thermal stress: 192.9 MPa
needed stress rise: 207.1 MPa
final stress rise G L/2: 289.5 MPa
final total cathode stress: 482.4 MPa
anode stress at threshold time: -14.29 MPa
site loss at cathode for the rise: 0.9667 %
time scale L^2/kappa: 48.52 h
time to threshold, series: 5.145 h
time to threshold, early law: 4.875 h
threshold product jL: 2146 A/cm
example product jL: 3000 A/cm
Neglected effects and checks
Omega*rise/kT: 0.4981
time with stress-dependent D_a: 4.898 h
change of time from that: -4.797 %
vacancy storage eta: 2.525e-05
change of time, finite source path: 1.099 %
Joule heating, no lateral spreading: 1.786 K
gain of D_a from heating: 5.081 %
B for isotropic site loss, no deviatoric relaxation: 25.37 GPa
nonlocal elasticity, order of size: 0.5567 %
two-field test, max scaled stress error: 2.176e-05
same with vacancy storage dropped: 0.02763
tests ok
```
